**Critical radius of an interstitial-emitting oxide precipitate in silicon**

The program tests \(r^*=2\sigma v/g\) with \(g=F-\beta_0x+x^2/(2\kappa)\), where \(F=2kT\ln S_O\) and \(x=kT\ln S_I\) contain the oxygen and interstitial supersaturations. Here \(\sigma\) is the interface energy, \(v\) the volume per SiO\(_2\) unit, \(\beta_0\) the emission per unit for full strain relief, and \(\kappa\) the misfit stiffness. It asserts that site counting gives the chemical driving forces and that a radial finite-element calculation reproduces the elastic energy for two values of the oxide shear modulus. Numerical saddle points of the two-variable free energy are compared with the formulas for radius, emission and barrier, and finite differences with the slope \(dr^*/d\ln S_I=r^*kT\beta^*/g\). Further assertions cover the threshold, the absence of a critical size at \(S_I=60\), and the case of fixed emission. For the example at 1000 °C, the radius rises from 0.49 nm at \(S_I=1\) to 1.37 nm at \(S_I=10\) and diverges at \(S_I\approx44\). The output also sizes the effects of curvature, solubility error, reference volume, oblate shape and interstitial build-up; these are estimates, not assertions.

## Numerical verification

```python
"""Critical radius of a spherical SiO2 precipitate in silicon that emits
self-interstitials.  Result under test:
    r* = 2 sigma v / g,   g = F - beta0 x + x^2/(2 kappa),
    beta* = beta0 - x/kappa,   dr*/d ln S_I = r* kT beta*/g,
so r* grows with the interstitial supersaturation S_I while g, beta* > 0.
N: SiO2 units in the precipitate; M = beta N: emitted interstitials
F = 2 kT ln S_O: oxygen driving force per unit;  x = kT ln S_I
v, v_si: volume per SiO2 unit and per silicon site; beta0 = v/v_si - 1
kappa: misfit stiffness per unit;  sigma: interface energy
Internal units: eV and nm.  Material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar, fsolve, brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import spsolve

# ---------------- inputs ----------------
temp_c = 1000.0
kT = const.k * (temp_c + 273.15) / const.e
c_ox, c_ox_eq = 8e17, 1e17              # cm^-3
c_int_eq = 1e11                         # cm^-3, rough
d_ox = 1e-11                            # cm^2/s, rough
dc_int = 4e6                            # D_I * C_I^eq, 1/(cm s), rough
sigma_si = 0.4                          # J/m^2
shear_gpa, poisson, bulk_ox_gpa = 65.0, 0.22, 35.0
v = 0.045                               # nm^3 per SiO2
a_si = const.physical_constants['lattice parameter of silicon'][0] * 1e9
v_si = a_si**3 / 8
sigma = sigma_si * 1e-18 / const.e      # eV/nm^2
GPA = 1e9 * 1e-27 / const.e             # eV/nm^3 per GPa

# ---------------- derived formulas ----------------
S_O = c_ox / c_ox_eq
F = 2 * kT * np.log(S_O)
beta0 = v / v_si - 1
k_eff_gpa = 4 * shear_gpa * bulk_ox_gpa / (3 * bulk_ox_gpa + 4 * shear_gpa)
kappa = k_eff_gpa * GPA * v_si**2 / v


def emission(lnS):
    return beta0 - kT * lnS / kappa


def drive(lnS):
    x = kT * lnS
    return F - beta0 * x + x**2 / (2 * kappa)


def radius(g):
    return 2 * sigma * v / g


def barrier(g):
    return 16 * np.pi * sigma**3 * v**2 / (3 * g**2)


# ---------------- test: chemical potentials from site counting ----------
mp.mp.dps = 50


def entropy_step(sites, n):
    """ln(number of arrangements) gained by adding the n-th solute atom."""
    def ln_binom(k):
        return (mp.loggamma(sites + 1) - mp.loggamma(k + 1)
                - mp.loggamma(sites - k + 1))
    n = mp.mpf(n)
    return ln_binom(n) - ln_binom(n - 1)


sites = mp.mpf(10)**23
counted = float(entropy_step(sites, c_ox_eq) - entropy_step(sites, c_ox))
assert abs(counted - np.log(S_O)) < 2e-5
counted_i = float(entropy_step(sites, c_int_eq)
                  - entropy_step(sites, 10 * c_int_eq))
assert abs(counted_i - np.log(10)) < 1e-8


# ---------------- test: elastic energy by radial finite elements --------
def misfit_energy_fem(shear_inside, misfit):
    """Energy (GPa * radius^3) of a unit sphere with volume misfit."""
    r = np.concatenate([np.linspace(0, 1, 201),
                        np.geomspace(1, 40, 1501)[1:]])
    h, mid = np.diff(r), 0.5 * (r[1:] + r[:-1])
    vol = 4 * np.pi / 3 * np.diff(r**3)
    inside = mid < 1
    bulk_si = 2 * shear_gpa * (1 + poisson) / (3 * (1 - 2 * poisson))
    bulk = np.where(inside, bulk_ox_gpa, bulk_si)
    shear = np.where(inside, shear_inside, shear_gpa)
    free = np.where(inside, misfit, 0.0)
    n = len(h)
    rows = np.concatenate([np.arange(n), np.arange(n)])
    cols = np.concatenate([np.arange(n), np.arange(1, n + 1)])

    def operator(left, right):
        data = np.concatenate([left, right])
        return csr_matrix((data, (rows, cols)), shape=(n, n + 1))[:, 1:]

    dilation = operator(-1 / h + 1 / mid, 1 / h + 1 / mid)
    distort = operator(-1 / h - 0.5 / mid, 1 / h - 0.5 / mid)
    stiff = (dilation.T @ diags(vol * bulk) @ dilation
             + distort.T @ diags(4 / 3 * vol * shear) @ distort)
    load = dilation.T @ (vol * bulk * free)
    u = spsolve(stiff.tocsc(), load)
    return 0.5 * np.sum(vol * bulk * free**2) - 0.5 * load @ u


test_misfit = 0.1
e_formula = 0.5 * k_eff_gpa * test_misfit**2 * 4 * np.pi / 3
e_fem = misfit_energy_fem(30.0, test_misfit)
e_fem_soft = misfit_energy_fem(5.0, test_misfit)
# tolerance: finite mesh and finite outer radius
assert abs(e_fem / e_formula - 1) < 2e-3
assert abs(e_fem_soft / e_formula - 1) < 2e-3

# ---------------- free energy from its definition ----------------
Ns, Ms, Ls = sp.symbols('N M L', positive=True)
area = (36 * sp.pi)**sp.Rational(1, 3) * (Ns * v)**sp.Rational(2, 3)
gap = Ns * v - (Ns + Ms) * v_si
G_sym = (-Ns * F + Ms * kT * Ls + sigma * area
         + k_eff_gpa * GPA * gap**2 / (2 * Ns * v))
G_num = sp.lambdify((Ns, Ms, Ls), G_sym, 'numpy')
grad = sp.lambdify((Ns, Ms, Ls), [sp.diff(G_sym, s) for s in (Ns, Ms)],
                   'numpy')
hess = sp.lambdify((Ns, Ms, Ls), sp.hessian(G_sym, (Ns, Ms)), 'numpy')


def valley(N, lnS):
    """Lowest free energy at fixed N, and the emission per unit there."""
    res = minimize_scalar(lambda b: G_num(N, b * N, lnS) / N,
                          bounds=(0, 3), method='bounded',
                          options={'xatol': 1e-9})
    return res.fun * N, res.x


def saddle(lnS):
    """Numerical saddle point: returns N, M."""
    top = minimize_scalar(lambda q: -valley(np.exp(q), lnS)[0],
                          bounds=(0, 13), method='bounded')
    start = [top.x, valley(np.exp(top.x), lnS)[1]]

    def equations(y):
        N = np.exp(y[0])
        return [float(c) for c in grad(N, y[1] * N, lnS)]

    y = fsolve(equations, start, xtol=1e-12)
    assert max(abs(c) for c in equations(y)) < 1e-9
    return np.exp(y[0]), y[1] * np.exp(y[0])


def size_to_radius(N):
    return (3 * N * v / (4 * np.pi))**(1 / 3)


# ---------------- tests: saddle, barrier, slope ----------------
S_list = [0.3, 1.0, 3.0, 10.0, 30.0]
numerical_radii = []
for S in S_list:
    L = np.log(S)
    N_c, M_c = saddle(L)
    r_num = size_to_radius(N_c)
    numerical_radii.append(r_num)
    g = drive(L)
    assert abs(r_num / radius(g) - 1) < 1e-6
    assert abs(M_c / N_c - emission(L)) < 1e-6
    assert abs(G_num(N_c, M_c, L) / barrier(g) - 1) < 1e-6
    eig = np.linalg.eigvalsh(np.array(hess(N_c, M_c, L), dtype=float))
    assert eig[0] < 0 < eig[1]
    step = 1e-3
    slope = (size_to_radius(saddle(L + step)[0])
             - size_to_radius(saddle(L - step)[0])) / (2 * step)
    assert abs(slope / (radius(g) * kT * emission(L) / g) - 1) < 1e-3
assert np.all(np.diff(numerical_radii) > 0)

# ---------------- tests: threshold and fixed emission ----------------
assert F < kappa * beta0**2 / 2
x_th = kappa * beta0 * (1 - np.sqrt(1 - 2 * F / (kappa * beta0**2)))
S_th = np.exp(x_th / kT)
huge = 1e18                             # surface term negligible per unit
L_th_num = brentq(lambda L: valley(huge, L)[0] / huge, 0.0, 8.0)
assert abs(L_th_num - x_th / kT) < 1e-3
sizes = np.geomspace(1, 1e8, 200)
above = [valley(N, np.log(60.0))[0] for N in sizes]
assert 60.0 > S_th and np.all(np.diff(above) > 0)

L10 = np.log(10.0)
fixed = minimize_scalar(
    lambda q: -G_num(np.exp(q), beta0 * np.exp(q), L10),
    bounds=(0, 13), method='bounded', options={'xatol': 1e-8})
r_fixed = radius(F - beta0 * kT * L10)
assert abs(size_to_radius(np.exp(fixed.x)) / r_fixed - 1) < 1e-4
S_th_fixed = S_O**(2 / beta0)
bulk_fixed = G_num(huge, beta0 * huge, np.log(S_th_fixed)) / huge
assert abs(bulk_fixed) < 1e-5

# ---------------- sizes of neglected effects ----------------
tolman = 0.1                            # nm, sigma(r) = sigma (1 - 2 d/r)


def radius_curved(r0):
    return 0.5 * r0 * (1 + np.sqrt(1 - 4 * tolman / r0))


r1, r10 = radius(drive(0.0)), radius(drive(L10))
r10_sol = radius(drive(L10) - 2 * kT * np.log(1.2))
cavity = minimize_scalar(
    lambda b: b * kT * L10 + 0.5 * k_eff_gpa * GPA
    * (v - (1 + b) * v_si)**2 / ((1 + b) * v_si),
    bounds=(0, 3), method='bounded')
r10_cavity = radius(F - cavity.fun)


def spheroid_barrier(q, lnS):
    """Oblate shape, axis ratio q; cavity compliance interpolated between
    the sphere and the thin pressurized disc, stationary at the sphere."""
    disc = 2 * (1 - poisson) / np.pi
    comp = disc * (q + 1 / q) - (2 * disc - 0.75)
    k_q = 1 / (1 / bulk_ox_gpa + comp / shear_gpa)
    kap = k_q * GPA * v_si**2 / v
    x = kT * lnS
    b = max(0.0, beta0 - x / kap)
    g = F - b * x - 0.5 * kap * (beta0 - b)**2
    if g <= 0:
        return np.inf
    e = np.sqrt(1 - q * q)
    area_ratio = 0.5 * q**(-2 / 3) * (1 + q * q / e * np.arctanh(e))
    return barrier(g) * area_ratio**3


q_grid = np.linspace(0.02, 0.999, 500)


def best_shape(lnS):
    values = np.array([spheroid_barrier(q, lnS) for q in q_grid])
    i = int(np.argmin(values))
    return q_grid[i], values[i]


q10, b10 = best_shape(L10)
q30, b30 = best_shape(np.log(30.0))
q_th, b_th = best_shape(x_th / kT)
local_rise = 0.5 * beta0 * d_ox * (c_ox - c_ox_eq) / dc_int
oxygen_fraction = 2 * (S_th - 1) * c_int_eq / beta0 / c_ox

# ---------------- output ----------------
print(f"temperature {temp_c:.0f} C, kT = {kT:.5f} eV")
print(f"C_O = {c_ox:.1e}, C_O^eq = {c_ox_eq:.1e} cm^-3, S_O = {S_O:.2f}")
print(f"interface energy = {sigma_si:.2f} J/m^2 = {sigma:.4f} eV/nm^2")
print(f"v(SiO2) = {v:.4f} nm^3, v(Si site) = {v_si:.5f} nm^3")
print(f"shear modulus Si = {shear_gpa:.0f} GPa, Poisson = {poisson:.2f}")
print(f"bulk modulus oxide = {bulk_ox_gpa:.0f} GPa")
print(f"K_eff = {k_eff_gpa:.2f} GPa, kappa = {kappa:.4f} eV")
print(f"beta0 = {beta0:.4f} interstitials per SiO2")
print(f"oxygen driving force F = {F:.4f} eV per SiO2")
print(f"kappa beta0^2/2 = {kappa * beta0**2 / 2:.4f} eV")
print(f"elastic energy, FEM/formula = {e_fem / e_formula:.5f}")
print(f"same, softer oxide shear = {e_fem_soft / e_formula:.5f}")
for S, r_num in zip(S_list, numerical_radii):
    L = np.log(S)
    g, b = drive(L), emission(L)
    mis = (beta0 - b) * v_si / v
    r = radius(g)
    N = 4 * np.pi * r**3 / (3 * v)
    print(f"S_I={S:g}: x={kT * L:.4f} eV, beta*={b:.4f}, "
          f"misfit dV/V={100 * mis:.2f} %")
    print(f"  g={g:.4f} eV, r*={r:.4f} nm (numerical {r_num:.4f}), "
          f"N*={N:.1f}")
    print(f"  barrier={barrier(g):.3f} eV = {barrier(g) / kT:.1f} kT, "
          f"dr*/dlnS_I={r * kT * b / g:.4f} nm")
print(f"r*(S_I=10)/r*(S_I=1) = {r10 / r1:.3f}")
print(f"threshold: x = {x_th:.4f} eV, S_I = {S_th:.2f}")
print(f"threshold S_I from large-N free energy = {np.exp(L_th_num):.2f}")
print(f"fixed emission: threshold S_I = {S_th_fixed:.2f}")
print(f"fixed emission: r*(S_I=10) = {r_fixed:.4f} nm")
print(f"curvature length {tolman:.1f} nm: r*(S_I=1) = "
      f"{radius_curved(r1):.4f} nm")
print(f"  and r*(S_I=10) = {radius_curved(r10):.4f} nm")
print(f"solubility +20 %: r*(S_I=10) = {r10_sol:.4f} nm")
print(f"cavity as reference volume: r*(S_I=10) = {r10_cavity:.4f} nm")
print(f"best axis ratio, S_I=10: {q10:.3f}, barrier/sphere = "
      f"{b10 / barrier(drive(L10)):.3f}")
print(f"best axis ratio, S_I=30: {q30:.3f}, barrier/sphere = "
      f"{b30 / barrier(drive(np.log(30.0))):.3f}")
print(f"disc at sphere threshold: axis ratio {q_th:.3f}, "
      f"barrier {b_th / kT:.0f} kT")
print(f"rough D_O = {d_ox:.0e} cm^2/s, D_I C_I^eq = {dc_int:.0e} /(cm s)")
print(f"rise of S_I at a growing precipitate, at most {local_rise:.2f}")
print(f"rough C_I^eq = {c_int_eq:.0e} cm^-3")
print(f"oxygen fraction reaching threshold, no sinks = "
      f"{oxygen_fraction:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
temperature 1000 C, kT = 0.10971 eV
C_O = 8.0e+17, C_O^eq = 1.0e+17 cm^-3, S_O = 8.00
interface energy = 0.40 J/m^2 = 2.4966 eV/nm^2
v(SiO2) = 0.0450 nm^3, v(Si site) = 0.02002 nm^3
shear modulus Si = 65 GPa, Poisson = 0.22
bulk modulus oxide = 35 GPa
K_eff = 24.93 GPa, kappa = 1.3865 eV
beta0 = 1.2473 interstitials per SiO2
oxygen driving force F = 0.4563 eV per SiO2
kappa beta0^2/2 = 1.0785 eV
elastic energy, FEM/formula = 0.99999
same, softer oxide shear = 0.99999
S_I=0.3: x=-0.1321 eV, beta*=1.3426, misfit dV/V=-4.24 %
  g=0.6273 eV, r*=0.3582 nm (numerical 0.3582), N*=4.3
  barrier=1.342 eV = 12.2 kT, dr*/dlnS_I=0.0841 nm
S_I=1: x=0.0000 eV, beta*=1.2473, misfit dV/V=0.00 %
  g=0.4563 eV, r*=0.4925 nm (numerical 0.4925), N*=11.1
  barrier=2.536 eV = 23.1 kT, dr*/dlnS_I=0.1477 nm
S_I=3: x=0.1205 eV, beta*=1.1604, misfit dV/V=3.87 %
  g=0.3112 eV, r*=0.7221 nm (numerical 0.7221), N*=35.0
  barrier=5.453 eV = 49.7 kT, dr*/dlnS_I=0.2954 nm
S_I=10: x=0.2526 eV, beta*=1.0651, misfit dV/V=8.11 %
  g=0.1642 eV, r*=1.3684 nm (numerical 1.3684), N*=238.5
  barrier=19.583 eV = 178.5 kT, dr*/dlnS_I=0.9738 nm
S_I=30: x=0.3732 eV, beta*=0.9782, misfit dV/V=11.98 %
  g=0.0411 eV, r*=5.4718 nm (numerical 5.4718), N*=15250.1
  barrier=313.114 eV = 2854.0 kT, dr*/dlnS_I=14.3000 nm
r*(S_I=10)/r*(S_I=1) = 2.779
threshold: x = 0.4158 eV, S_I = 44.25
threshold S_I from large-N free energy = 44.25
fixed emission: threshold S_I = 28.06
fixed emission: r*(S_I=10) = 1.5915 nm
curvature length 0.1 nm: r*(S_I=1) = 0.3529 nm
  and r*(S_I=10) = 1.2598 nm
solubility +20 %: r*(S_I=10) = 1.8092 nm
cavity as reference volume: r*(S_I=10) = 1.3827 nm
best axis ratio, S_I=10: 0.999, barrier/sphere = 1.000
best axis ratio, S_I=30: 0.999, barrier/sphere = 1.000
disc at sphere threshold: axis ratio 0.049, barrier 5441 kT
rough D_O = 1e-11 cm^2/s, D_I C_I^eq = 4e+06 /(cm s)
rise of S_I at a growing precipitate, at most 1.09
rough C_I^eq = 1e+11 cm^-3
oxygen fraction reaching threshold, no sinks = 8.67e-06
ALL CHECKS PASSED
```
